# Multiconfigurational static response and the polarizability of dissociating H2, part 1

(Sections cited here and not found follow in the second part.)

A molecule with clamped nuclei is described by a multiconfigurational self-consistent-field (MCSCF) state: both its orbitals and its configuration coefficients minimize the energy. A weak static field $F$ along $z$ is switched on. The first half finds the second-order energy for any such state. The second half applies it to H$_2$ as the bond is stretched.

Atomic units are used, and orbitals and coefficients are real. The electrons have charge $-1$, so the perturbation is $+FZ$ with $Z=\sum_i z_i$. The nuclear field energy is linear in $F$ and does not affect the polarizability $\alpha=-d^2E/dF^2$.

## First half: the coupled Hessian and its redundancies

### (a) Response of a parametrized state

*Let $|\Psi(x)\rangle$ be a normalized state with parameters $x_i$, where $x=0$ is a minimum of the energy at $F=0$. The parameters are reoptimized at each field. Express $\alpha$ through derivatives at $x=0$, $F=0$, assuming first that the Hessian is invertible.*

**Solution.** The energy function is

$$E(x,F)=\langle\Psi(x)|\hat H+FZ|\Psi(x)\rangle .$$

Define

$$H_{ij}=\frac{\partial^2E}{\partial x_i\partial x_j},\qquad V_i=\frac{\partial^2E}{\partial x_i\,\partial F},$$

both at $x=0$, $F=0$. The optimized parameters $x(F)$ satisfy $\partial E/\partial x_i=0$ at every field. Differentiating this condition with respect to $F$ gives

$$\sum_jH_{ij}\,x_j'(0)+V_i=0,\qquad x'(0)=-H^{-1}V .$$

In the first derivative of the optimized energy, the terms $(\partial E/\partial x_i)\,x_i'$ vanish by stationarity. What remains is $dE/dF=\langle\Psi(x(F))|Z|\Psi(x(F))\rangle$. A second differentiation acts through $x(F)$ alone, because this expectation value has no explicit dependence on $F$:

$$\frac{d^2E}{dF^2}=V^Tx'(0)=-V^TH^{-1}V,\qquad \boxed{\alpha=V^TH^{-1}V}.$$

At a minimum with invertible $H$, the Hessian is positive definite and $\alpha\ge0$. The vector $V$ measures how strongly the field pulls on each parameter, and $H$ measures the stiffness against that pull.

### (b) The orbital gradient and the orbital block

*The orbitals are rotated by $\phi_q'=\sum_p\phi_pU_{pq}$, $U=e^K$, $K^T=-K$, at fixed configuration coefficients. Expand the energy to second order in $K$.*

**Solution.** With spin-summed densities the energy, apart from nuclear repulsion, is

$$E=\sum_{pq}D_{pq}h_{pq}+\tfrac12\sum_{pqrs}d_{pqrs}(pq|rs).$$

Here $D_{pq}=\langle E_{pq}\rangle$ and $d_{pqrs}=\langle E_{pq}E_{rs}-\delta_{qr}E_{ps}\rangle$, where $E_{pq}$ moves an electron from orbital $q$ to $p$, summed over spin. For real states $D_{pq}=D_{qp}$ and $d_{pqrs}=d_{rspq}=d_{qpsr}$. The coefficients are fixed, so the densities keep their values and the integrals change. Each orbital index in an integral is transformed by

$$U=1+K+\tfrac12K^2+\dots$$

*First order.* One index is replaced through $K$. The one-electron integral has two positions, which contribute equally because $D$ and $h$ are symmetric. The two-electron integral has four positions, which contribute equally by the symmetries of $d$ and of the integrals; with the prefactor $\frac12$ they give a factor 2. Hence

$$E^{(1)}=2\sum_{pq}K_{pq}F_{qp},\qquad F_{pq}=\sum_rD_{pr}h_{qr}+\sum_{rst}d_{prst}(qr|st).$$

The matrix $F_{pq}$, always written with indices, is the generalized Fock matrix; the field $F$ has none. The independent variables are $K_{pq}$ with $p>q$. Since $K_{qp}=-K_{pq}$,

$$\frac{\partial E}{\partial K_{pq}}=2(F_{qp}-F_{pq}).$$

Stationary orbitals therefore have a symmetric $F_{pq}$.

*Second order.* There are two kinds of term. In the first, one index is replaced through $\frac12K^2$. This repeats the first-order calculation with $K\to\frac12K^2$:

$$\sum_{ps}(K^2)_{ps}F_{sp}=\sum_{pqrs}K_{pq}K_{rs}\,\delta_{qr}F_{sp}.$$

In the second, two different positions are each replaced through $K$. The one-electron integral has one such pair of positions and gives $\sum K_{pq}K_{rs}D_{qs}h_{pr}$. The two-electron integral has six:

- The pairs $(1,2)$ and $(3,4)$ are equal. With the factor $\frac12$ they give $\sum d_{qstu}(pr|tu)$ once.
- The pairs $(1,3)$ and $(2,4)$ are equal and give $\sum d_{qtsu}(pt|ru)$ once.
- The pairs $(1,4)$ and $(2,3)$ are equal and give $\sum d_{qtus}(pt|ru)$ once.

Collecting the coefficients of $K_{pq}K_{rs}$ from the second kind,

$$Y_{pqrs}=D_{qs}h_{pr}+\sum_{tu}\Big[d_{qstu}(pr|tu)+(d_{qtsu}+d_{qtus})(pt|ru)\Big].$$

The second-order energy is $\sum K_{pq}K_{rs}(Y_{pqrs}+\delta_{qr}F_{sp})$. The product $K_{pq}K_{rs}$ does not change when the two index pairs are exchanged. $Y$ has this symmetry already, and the Fock term can be replaced by its average over the exchange. Thus

$$E^{(2)}=\tfrac12\sum_{pqrs}K_{pq}K_{rs}G_{pqrs},\qquad G_{pqrs}=2Y_{pqrs}+\delta_{qr}F_{sp}+\delta_{ps}F_{qr}.$$

Restricting the sums to $p>q$ and $r>s$ brings in the antisymmetry of both factors:

$$H_{pq,rs}=G_{pqrs}-G_{qprs}-G_{pqsr}+G_{qpsr}.$$

No property of the densities beyond their symmetries was used, so the result holds for any real MCSCF state, with or without doubly occupied inactive orbitals.

### (c) The configuration block, the mixed block and the property gradient

*Let $|k\rangle$ be orthonormal states in the configuration space, all orthogonal to the reference $|0\rangle$. Vary the coefficients through $|s\rangle=(|0\rangle+\sum_ks_k|k\rangle)/\sqrt{1+\sum_ks_k^2}$. Complete $H$ and $V$.*

**Solution.** At $K=0$ the energy is

$$E(s)=\frac{E_0+2\sum_ks_k\langle k|\hat H|0\rangle+\sum_{kl}s_ks_l\langle k|\hat H|l\rangle}{1+\sum_ks_k^2}.$$

The denominator contributes $-E_0\sum_ks_k^2$ at second order. Reading off the coefficients,

$$\frac{\partial E}{\partial s_k}=2\langle k|\hat H|0\rangle,\qquad H_{kl}=2\big(\langle k|\hat H|l\rangle-E_0\delta_{kl}\big).$$

For the mixed block, the orbital gradient of part (b) is differentiated along $s_k$. It is linear in the densities, and the normalization changes only at order $s^2$. It is therefore enough to replace the densities by their first derivatives,

$$D^{k}_{pq}=\langle0|E_{pq}|k\rangle+\langle k|E_{pq}|0\rangle,$$

and likewise $d^k$. With $F^k$ the generalized Fock matrix built from $D^k$ and $d^k$,

$$H_{pq,k}=2\big(F^k_{qp}-F^k_{pq}\big).$$

This block expresses that a change of configuration weights alters the mean field in which the orbitals are optimal, and that a change of orbitals alters the matrix elements between configurations.

The field adds the one-electron term $Fz_{pq}$ to $h_{pq}$. The mixed derivatives with respect to $F$ follow from the two gradients by $h\to z$ and omission of the two-electron part:

$$V_{pq}=2\big[(Dz)_{qp}-(Dz)_{pq}\big],\qquad V_k=2\langle k|Z|0\rangle.$$

The gradient and all three blocks of the Hessian were tested on a random four-electron configuration-interaction state in four orbitals. Directional derivatives, taken from energies of explicitly transformed states, differ from the formulas by at most $5.2\times10^{-8}$ hartree. That state is not stationary, so the test covers the formulas away from a minimum as well.

### (d) Redundant parameters

*Some parameter changes may leave the state unchanged to first order. Find what this implies for $H$ and $V$, under which condition, and show how $\alpha$ is then obtained.*

**Solution.** Let $T(x)$ be the linear map from parameter changes to first-order changes of the state. A redundant direction $n$ satisfies $Tn=0$.

*Origin.* Three classes are common.

- Rotations among virtual orbitals do nothing, since these orbitals are empty.
- Rotations among inactive orbitals do nothing either. For inactive $i,j$ one has $E_{ij}|0\rangle=2\delta_{ij}|0\rangle$, and an antisymmetric $K$ has no diagonal.
- If the configuration space contains all configurations of the required spin in the active orbitals, an active–active rotation moves $|0\rangle$ to another state in that space. A change of the coefficients $s_k$ can undo it.

In the last case $n$ generally has both orbital and configuration components. It is purely orbital if the rotation leaves $|0\rangle$ itself unchanged.

*The condition.* Suppose $T(x)$ has constant rank in a neighbourhood of the minimum. The orthogonal projector onto its null space then varies smoothly, and applying it to $n$ extends $n$ to a smooth field $n(x)$ with $T(x)n(x)=0$. The energy depends on $x$ only through the state, so

$$\sum_i\frac{\partial E(x,F)}{\partial x_i}\,n_i(x)=0\quad\text{for all nearby }x\text{ and all }F.$$

Differentiation with respect to $x_j$ at $F=0$ gives

$$\sum_iH_{ji}n_i=-\sum_i\frac{\partial E}{\partial x_i}\frac{\partial n_i}{\partial x_j}.$$

The right side vanishes at a stationary point, hence $Hn=0$ there. At other points it need not vanish. Differentiation with respect to $F$ gives $V^Tn=0$, with no need for stationarity.

If the rank drops at one point only, the argument fails. The simplest case is a state coordinate $y=x^2$ with energy $E=y$. At $x=0$ the first-order change of $y$ vanishes, yet $E=x^2$ has second derivative 2. A direction may be discarded as redundant when it belongs to a family of null directions, not because $T$ happens to lose rank at the reference.

*The response.* Let the null space of $H$ consist of the redundant directions alone. Since $H$ is symmetric and $V$ is orthogonal to its null space, $Hx=-FV$ has solutions. Two of them differ by a null vector, which does not change $V^Tx$. The polarizability is thus unique:

$$\boxed{\alpha=V^TH^{+}V},$$

where the pseudo-inverse $H^+$ inverts $H$ on the complement of its null space.

One may instead keep a subset of parameters, provided every parameter vector is uniquely a kept vector plus a null vector. Let $H_{\rm kept}$ be the block of $H$ for the kept parameters.

- This block is invertible. If $H_{\rm kept}y=0$, then $y^THy=0$. At a minimum $H$ has no negative eigenvalue, so $Hy=0$. Then $y$ is both kept and null, hence zero.
- The solution $x$ of the reduced equations solves the full ones. For any $m=k+n$, with $k$ kept and $n$ null, $m^T(Hx+FV)=k^T(Hx+FV)=0$.

Every such choice gives the same $\alpha$. The proof uses $Hn=0$ for the complete Hessian. Once the mixed block is deleted, $n$ is in general no longer a null vector, and the result can depend on which redundant parameter was discarded.

## Second half: H$_2$ from the bond to separated atoms

From the first half, $\alpha=V^TH^+V$. Here $H$ is the Hessian in the orbital rotations $K_{pq}$ and the configuration amplitudes $s_k$, and $V$ is the mixed derivative with the field $F$, which couples through $+FZ$. Redundant directions $n$ obey $Hn=0$ at a regular minimum and $V^Tn=0$. The bond lies along $z$, its length is $R$, and $n_{\rm o}$ is the number of orbitals in the basis.

### (e) Two configurations and their redundancy

*The state is $c_g\sigma_g^2+c_u\sigma_u^2$ with freely variable orbitals. Relate it to the complete singlet space of two electrons in two orbitals, count the independent parameters, and find the redundant active direction.*

**Solution.** A two-electron singlet has the spatial function

$$\Psi=\sum_{pq}C_{pq}\phi_p(1)\phi_q(2),\qquad C=C^T,\quad \operatorname{tr}C^2=1.$$

Comparing the expectation values with the energy expression of part (b) gives $D=2C^2$ and $d_{pqrs}=2C_{pr}C_{qs}$.

The complete singlet space in two orbitals contains $\sigma_g^2$, $\sigma_u^2$ and the open-shell configuration $\sigma_g\sigma_u$. Any symmetric $2\times2$ matrix can be diagonalized by rotating the two orbitals, which removes the open-shell term. With freely variable orbitals, including the $\sigma_g$–$\sigma_u$ rotation, the two-configuration model therefore describes the same states as the complete two-orbital space. They are the symmetric matrices $C$ of rank at most two.

Choosing the two-dimensional orbital space takes $2(n_{\rm o}-2)$ parameters. The matrix inside it has three elements and one normalization condition. Together there are

$$2(n_{\rm o}-2)+2=2n_{\rm o}-2$$

independent parameters. The count is locally constant as long as $c_gc_u\ne0$.

At zero field $C_0=\operatorname{diag}(c_g,c_u,0,\dots)$. Two normalized matrices complete the configuration space: $C_{\rm mix}=\operatorname{diag}(-c_u,c_g,0,\dots)$, and $C_{gu}$ with elements $1/\sqrt2$ at positions $gu$ and $ug$. Rotated orbitals change the state matrix to $UC_0U^T$, to first order $C_0+KC_0-C_0K$. For $K_{ug}=-K_{gu}=1$ both off-diagonal elements of this change equal $c_g-c_u$, so

$$KC_0-C_0K=\sqrt2\,(c_g-c_u)\,C_{gu}.$$

The amplitude $s_{gu}=-\sqrt2(c_g-c_u)$ cancels it. The redundant direction is

$$n:\quad K_{ug}=1,\qquad s_{gu}=-\sqrt2\,(c_g-c_u).$$

One may discard the rotation and keep the configuration $\sigma_g\sigma_u$, or discard the configuration and keep the rotation. The second choice requires $c_g\ne c_u$, which holds in the ground state, where the coefficients have opposite signs. Discarding both removes a physical degree of freedom.

The worked example uses the aug-cc-pVDZ basis, with $n_{\rm o}=18$. There are $18\cdot17/2=153$ rotations and 2 amplitudes, in all 155 parameters. Of these $2\cdot18-2=34$ are independent. The redundant ones are $16\cdot15/2=120$ virtual–virtual rotations and the direction $n$. At $R=3$ bohr the Hessian indeed has rank 34 and 121 zero modes. With the orbitals rotated away from the minimum, $|Hn|$ is 0.45 hartree instead of zero, as part (d) allows.

The polarizability of any real MCSCF state at a regular minimum now follows from the coupled Hessian, and the redundant parameters of the two-configuration H$_2$ state have been identified. It remains to isolate the contribution of charge flow, compare the model with restricted Hartree–Fock, and find the limit of separated atoms.
